# Attracted current to a thin cylindrical probe: size and square-root scaling

**Question.** A thin wire in a low-pressure plasma is biased to attract electrons. How large is the current it collects, how does that current grow with voltage, and how thin must the wire be for the growth law to hold?

**Answer.** The current is set by two conservation laws and by whether the potential around the wire lets every electron that could touch the wire actually reach it. The first part gives a formula, the second its range.

**Setting and conventions**

The wire has radius $a$ and length $L\gg a$, and absorbs every electron that touches it. The plasma is collisionless, steady and unmagnetized, with electron density $n$ far away. The potential $\phi(r)$ is measured from the plasma potential. It depends on the distance $r$ from the axis alone, vanishes far away and equals $V>0$ at the wire. The charge magnitude is $e$, the electron mass is $m$, and $I$ is the magnitude of the electron current.

Motion along the wire is free and does not affect capture. Let $v$ and $E=mv^2/2$ be the far speed and kinetic energy in the plane across the wire, where the velocity distribution is taken as isotropic.

**Which electrons are captured**

An electron with impact parameter $b$ has angular momentum $mvb$ about the axis. At radius $r$ its tangential speed is therefore $vb/r$, and its tangential energy is $Eb^2/r^2$. Its total kinetic energy there is $E+e\phi(r)$, so the radial part is

$$E+e\phi(r)-E\frac{b^2}{r^2}.$$

This cannot be negative. To arrive at the wire, the electron must satisfy

$$b^2E\le G(r),\qquad G(r)=r^2\,[E+e\phi(r)],$$

at every $r\ge a$. At $r=a$ the condition reads

$$b\le b_a=a\sqrt{1+\frac{eV}{E}}.$$

This is necessary whatever the shape of $\phi$. It is also sufficient if $G$ has its minimum over $r\ge a$ at the wire. If $G$ is smaller somewhere outside, an electron can be turned back there although it has enough energy to graze the wire. Such a place is called a barrier.

Integrated orbits test both cases at $eV/E=10$. In a logarithmic potential that reaches zero at $20a$, the capture radius is $3.317a$, equal to $\sqrt{11}\,a$. In a potential decaying exponentially over $0.4a$, a barrier reduces it to $2.688a$.

**The current**

Without a barrier, electrons of speed $v$ are collected from a strip of width $2b_a$ and length $L$, perpendicular to their in-plane velocity. They contribute $en\,v\,(2b_aL)$. Since

$$v\,b_a=a\sqrt{v^2+\frac{2eV}{m}}=a\sqrt{\frac{2(E+eV)}{m}},$$

averaging over the far distribution gives the orbital-motion-limited (OML) current

$$I=2aLen\left\langle\sqrt{\frac{2(E+eV)}{m}}\right\rangle .$$

As $b_a$ is the largest possible capture radius, this is an upper limit when barriers exist. At large voltage $E$ drops out beside $eV$, leaving

$$I\to 2aLen\sqrt{\frac{2eV}{m}}\qquad(eV\gg\langle E\rangle).$$

The square root has a simple origin. For a given $E\ll eV$, the capture width grows as $\sqrt V$, while the arrival speed far from the wire is unchanged.

The correction can be bounded without knowing the distribution. Because $E\ge0$ and the square root is concave,

$$\sqrt{eV}<\left\langle\sqrt{E+eV}\right\rangle\le\sqrt{eV+\langle E\rangle}.$$

The full OML current thus exceeds the leading law by a factor of at most $\sqrt{1+\langle E\rangle/eV}$.

**Maxwellian electrons**

Let the electron temperature be $T$, and set $x=E/kT$ and $\eta=eV/kT$. In two dimensions the velocity element is $2\pi v\,dv=(2\pi/m)\,dE$, so $x$ has the normalized distribution $e^{-x}$ and $\langle E\rangle=kT$. Integration by parts gives

$$\left\langle\sqrt{x+\eta}\right\rangle=\int_0^\infty e^{-x}\sqrt{x+\eta}\,dx
=\sqrt\eta+\frac12\int_0^\infty\frac{e^{-x}}{\sqrt{x+\eta}}\,dx .$$

With $y=\sqrt{x+\eta}$, we have $dx=2y\,dy$ and $e^{-x}=e^{\eta}e^{-y^2}$. The last term becomes $e^\eta\int_{\sqrt\eta}^\infty e^{-y^2}dy$, and therefore

$$I=2aLen\sqrt{\frac{2kT}{m}}\left[\sqrt\eta+\frac{\sqrt\pi}{2}e^\eta\,\mathrm{erfc}\sqrt\eta\right].$$

At $\eta=0$ the bracket is $\sqrt\pi/2$. The current is then $2\pi aL\,en\sqrt{kT/2\pi m}$, the random thermal flux times the wire's area, as it should be without attraction.

For large $\eta$, expand the square root and use $\langle x\rangle=1$, $\langle x^2\rangle=2$:

$$\left\langle\sqrt{\eta+x}\right\rangle=\sqrt\eta\left(1+\frac1{2\eta}-\frac1{4\eta^2}+\dots\right),$$

$$\sqrt{1+\eta}=\sqrt\eta\left(1+\frac1{2\eta}-\frac1{8\eta^2}+\dots\right).$$

Replacing the average by $\sqrt{1+\eta}$ is thus wrong by a relative amount of about $1/(8\eta^2)$. To that accuracy,

$$I^2\simeq(2aLen)^2\,\frac{2e}{m}\left(V+\frac{kT}{e}\right).$$

A plot of $I^2$ against $V$ is nearly straight. Its slope gives the density without prior knowledge of the temperature:

$$n\simeq\frac1{2aLe}\sqrt{\frac{m}{2e}\frac{d(I^2)}{dV}} .$$

**How thin is thin?**

Large voltage alone does not remove barriers. The relevant length is the Debye length $\lambda=\sqrt{\varepsilon_0kT/(ne^2)}$. For an estimate, suppose that the repelled ions are cold and absent inside a sheath of radius $s$, that the electron density there is uniformly $n$, and that the potential vanishes outside. With $\psi=e\phi/kT$, Poisson's equation is

$$\frac1r\frac{d}{dr}\left(r\frac{d\psi}{dr}\right)=\frac1{\lambda^2}.$$

Since $\psi=\psi'=0$ at $s$, a first integration gives $r\psi'=(r^2-s^2)/(2\lambda^2)$. A second gives

$$\psi(r)=\frac1{\lambda^2}\left[\frac{r^2-s^2}{4}+\frac{s^2}{2}\ln\frac sr\right],$$

and setting $\psi(a)=\eta$ fixes $s$:

$$\eta=\frac{s^2}{2\lambda^2}\ln\frac sa-\frac{s^2-a^2}{4\lambda^2}.$$

At the edge $G(s)=s^2E$. Taking the barrier to lie there, it limits capture when $s^2E<a^2(E+eV)$, that is, for energies below

$$E_b=\frac{a^2eV}{s^2-a^2}.$$

These slow electrons are captured from a half-width $s$ instead of $b_a$. For $E\ll eV$ and $s\gg a$ the ratio $s/b_a$ is close to $\sqrt{E/E_b}$. If $E_b\ll kT$ and $\eta\gg1$, the factors $e^{-E/kT}$ and $\sqrt{E+eV}$ hardly vary over the affected range, and the lost fraction of the current is

$$\int_0^{E_b}\left(1-\sqrt{\frac E{E_b}}\right)\frac{dE}{kT}=\frac{E_b}{kT}\left(1-\frac23\right)=\frac{E_b}{3kT}.$$

For $s\gg a$, eliminating $\eta$ shows how this scales:

$$\frac{E_b}{kT}\simeq\frac{a^2}{2\lambda^2}\left(\ln\frac sa-\frac12\right).$$

In this model the loss grows as $(a/\lambda)^2$, apart from the logarithm, and depends on voltage through the logarithm alone. This is why a thin wire keeps its square-root law over a wide voltage range.

The opposite case is a thick wire with $E_b\gg kT$. Most electrons are then limited by the sheath edge, and $I\simeq2sLen\langle v\rangle$. For $s-a\ll a$ the sheath equation reduces to $\eta\simeq(s-a)^2/(2\lambda^2)$, so that

$$I\propto s\simeq a\left(1+\frac\lambda a\sqrt{2\eta}\right).$$

This is only a rough guide, because in front of a thick absorbing wire the electrons thin out as they speed up. Their density falls below $n$, and the real sheath is wider than this model gives. As long as the sheath is still much thinner than the wire radius, the current is almost saturated, and the square-root law is lost. This needs a very thick wire. For $a=30\lambda$ and $T_i=T/30$, the self-consistent equations of the next section still give a current rising from about 1.3 to 1.4 times the thermal current between $\eta=8$ and $16$, where the formula above gives 1.13 and 1.19.

**Solving for the potential**

The estimate can be replaced by a self-consistent calculation. The velocity distribution is constant along orbits, and the velocity element at radius $r$ is $dE\,d\alpha/m$, where $\alpha$ is the angle between the velocity and the radial direction. Conservation of angular momentum gives $G(r)\sin^2\alpha=b^2E$. Let $M(r)$ be the smallest value of $G$ at or outside $r$. Incoming electrons reach $r$ if $b^2E\le M(r)$, which fills an angular range $2\arcsin\sqrt{M(r)/G(r)}$. The outgoing range is the same, less the absorbed part $2\arcsin\sqrt{M(a)/G(r)}$. Orbits trapped around the wire, which no electron from far away can enter without collisions, are taken to be empty. Adding the two ranges and dividing by $2\pi$,

$$\frac{n_e}{n}=\int_0^\infty\frac{dE}{kT}\,e^{-E/kT}\,\frac1\pi\left[2\arcsin\sqrt{\frac{M(r)}{G(r)}}-\arcsin\sqrt{\frac{M(a)}{G(r)}}\right].$$

The ions have density $n\,e^{-e\phi/kT_i}$, with $T_i$ their temperature. Poisson's equation is solved with these densities out to $60\lambda$. There the absorbed part falls as $1/r$, and near-neutrality makes $\phi$ fall in the same way, which supplies the outer boundary condition. The current follows by replacing $a\sqrt{E+eV}$ with $\sqrt{M(a)}$ in the OML average.

**Numbers for a deposition plasma**

Take a probe near the substrate in a reactive-sputtering plasma depositing AlN. Rough typical values are $n=10^{10}\ \mathrm{cm^{-3}}$, $kT=3$ eV, $kT_i=0.1$ eV and a pressure of 3 mTorr. The wire has $a=25\ \mu$m and $L=10$ mm. The Debye length is 129 µm, so $a/\lambda=0.19$. At 48 V, $\eta=48/3=16$ and the leading law gives

$$I=2(25\times10^{-6}\,\mathrm m)(10^{-2}\,\mathrm m)(10^{16}\,\mathrm{m^{-3}})\,e\sqrt{\frac{2e(48\,\mathrm V)}{m}}=3.29\ \mathrm{mA}.$$

| $V$ (V) | leading law (mA) | full OML (mA) | self-consistent (mA) |
|---|---|---|---|
| 12 | 1.65 | 1.83 | 1.83 |
| 24 | 2.33 | 2.47 | 2.45 |
| 48 | 3.29 | 3.39 | 3.37 |

Quadrupling the voltage doubles the leading current, but raises the full OML current by a factor of $3.39/1.83=1.85$, because $kT$ still counts at 12 V. Measured against $V+kT/e$, the self-consistent current between 24 and 48 V has exponent 0.500. Its slope in $I^2$ is

$$\frac{3.371^2-2.453^2}{48-24}=0.223\ \mathrm{mA^2/V},$$

which returns $n=0.99\times10^{10}\ \mathrm{cm^{-3}}$, 0.6 % below the input.

The estimated sheath radius at 48 V is 467 µm, well outside the 103 µm capture radius of an electron with $E=kT$. The estimate gives $E_b=0.14$ eV and a loss of $0.138/(3\times3)=1.5\,\%$ relative to the OML current. The self-consistent loss is 0.6 %. The estimate is too large by a factor of about 2.5, so it serves only as a guide to the order of magnitude.

With density, temperatures and the 48 V bias held fixed, a wire of radius $\lambda$ collects 0.91 of its OML current, and one of radius $3\lambda$ collects 0.71. For the latter, the exponent in $V+kT/e$ between 24 and 48 V falls to 0.43.

**What a real probe adds**

The 0.6 % barrier loss is not the main uncertainty. Two end regions, each one sheath radius long, amount to 9 % of the wire length with the estimated radius of 467 µm. The self-consistent sheath is wider: its ion density reaches half the far value at about 530 µm, and the barrier for slow electrons ($E=0.01\,kT$) lies near 600 µm, which raises the share to 11 to 12 %. Motion along the wire is not free there, and the local current can exceed the two-dimensional limit. The resulting correction was not calculated, and these shares are not an upper bound for it. For a rough cross-section of $10^{-15}\ \mathrm{cm^2}$, the electron mean free path is about 100 mm, roughly 200 sheath radii. In a stray field of 10 G the thermal gyroradius is 4.1 mm, seven to nine sheath radii, depending on which radius is used. Bending within the sheath is then modest, but supply from farther away may be affected, and stronger fields nearer a magnetron target would matter more.

Heating and film growth restrict how the probe is used. At 48 V the energy that the collected electrons gain from the bias heats the wire with about 10 W/cm², and their thermal energy adds roughly a tenth to this. The work function they release on entering the metal, 4 to 5 eV for common wire metals, adds about another tenth. Radiation alone, with a rough emissivity of 0.3, would balance this near 1600 K, which favours short voltage pulses. AlN also insulates the wire. A 2 nm film of relative permittivity 9 charges by 1 V in about 19 µs if it does not leak. Since $I\propto\sqrt{V+kT/e}$, that volt lowers the current by about $1/(2\times51)=1\,\%$, and the loss grows as charging continues. The film field is then already 5 MV/cm, so leakage may become important. A density taken from the slope of $I^2$ therefore calls for a clean wire, or a pulse short enough that the film voltage stays small compared with the bias, yet long enough for the sheath to become steady. The numerical output lists the values used here.

## Calculated quantities

```
Test capture radius, no barrier: 3.317 wire radii
Test capture radius, OML formula: 3.317 wire radii
Test capture radius, barrier: 2.688 wire radii
eta^2 x relative error at eta=200: -0.1232
Electron density: 1.00e+10 cm^-3
Electron temperature: 3.0 eV
Ion temperature: 0.1 eV
Wire radius: 25.0 um
Wire length: 10.0 mm
Debye length: 128.8 um
Wire radius / Debye length: 0.194
At 12 V: eta = 4.0
  leading square-root current: 1.646 mA
  full OML current: 1.832 mA
  self-consistent current: 1.825 mA
  self-consistent / OML: 0.996
At 24 V: eta = 8.0
  leading square-root current: 2.328 mA
  full OML current: 2.465 mA
  self-consistent current: 2.453 mA
  self-consistent / OML: 0.995
At 48 V: eta = 16.0
  leading square-root current: 3.292 mA
  full OML current: 3.392 mA
  self-consistent current: 3.371 mA
  self-consistent / OML: 0.994
Same ratio at 48 V, refined grid: 0.994
Exponent in V+Te, 24-48 V, thin wire: 0.500
Current/OML at 48 V, radius 1 Debye: 0.91
Current/OML at 48 V, radius 3 Debye: 0.71
Exponent in V+Te, radius 3 Debye: 0.43
Density from OML slope: 1.001e+10 cm^-3
Density from actual slope: 9.936e+09 cm^-3
Capture radius at E=kTe, 48 V: 103 um
Estimated sheath radius, 48 V: 467 um
Estimated barrier energy: 0.138 eV
Estimated barrier loss: 1.53 %
Self-consistent barrier loss: 0.60 %
Two-end sheath length / wire length: 0.093
Gas: 3.0 mTorr at 300 K
Rough electron cross-section: 1.0e-15 cm^2
Electron mean free path: 104 mm
Sheath radius / mean free path: 0.0045
Gyroradius in 10 G: 4.13 mm
Wire heat load at 48 V: 10.30 W/cm^2
Steady wire temp., emissivity 0.3: 1569 K
AlN film: 2.0 nm, relative permittivity 9
Time for 1 V across AlN film: 18.6 us
AlN field at 1 V drop: 5.0 MV/cm
```
